**Question**

Atomic units are used. Two electrons in a harmonic trap with ω = 1/2 are described by the family of model Hamiltonians

H(μ) = −½∇₁² − ½∇₂² + ½ω²(r₁² + r₂²) + erf(μr₁₂)/r₁₂,

where erf x = (2/√π)∫₀^x e^(−t²)dt and μ ≥ 0 is an inverse length. The trap does not depend on μ, and no density functional is added. E(μ) is the singlet ground-state energy, and E = E(∞) belongs to the Coulomb interaction (Hooke's atom). Savin's extrapolated energy and its error are

Ẽ(μ) = E(μ) + (μ/2)E′(μ),  Δ(μ) = Ẽ(μ) − E.

Chemical accuracy means an error of at most ε = 1 kcal/mol in the total energy.

(a) Reduce the problem to a radial equation and find E(0). Show that ψ_∞ = c(1 + r/2)e^(−r²/8) is the relative ground state for μ = ∞, and find E and c².

(b) Express E′(μ) as an expectation value. Show what assumption makes Ẽ equal to E, and what a term a_k μ^(−k) in E − E(μ) contributes to Δ.

(c) Find the relative wave function for r of order 1/μ at large μ, through first order in 1/μ.

(d) Obtain the first two terms of E − E(μ) at large μ and the leading term of Δ. Compare with first-order perturbation theory based on ψ_∞, and say when the extrapolation loses its justification.

(e) Determine the form of the next term.

(f) Relate dΔ/dμ to μ³E′, deduce the shape of Δ(μ), and give a definition of "the smallest μ reaching chemical accuracy" that suits this shape.

(g) Solve the radial equation numerically and find that μ. Compare it with the value needed without extrapolation and with the estimate from part (d).

**Model answers**

**(a)** Put R = (r₁ + r₂)/2 and r = r₁ − r₂. The chain rule gives ∇₁ = ½∇_R + ∇_r and ∇₂ = ½∇_R − ∇_r, so the cross terms cancel in the sum of squares and ∇₁² + ∇₂² = ½∇_R² + 2∇_r². From r₁,₂ = R ± r/2 follows r₁² + r₂² = 2R² + r²/2. Hence

H(μ) = [−¼∇_R² + ω²R²] + [−∇_r² + ω²r²/4 + erf(μr)/r].

The first bracket is an oscillator of mass 2 and frequency ω, with ground energy 3ω/2 = 3/4. The singlet has a spatial function even in r, and its lowest state is an s wave ψ_μ(r), normalised as 4π∫r²ψ_μ²dr = 1. With u = √(4π) rψ_μ and ∇²ψ = (rψ)″/r,

−u″ + [ω²r²/4 + erf(μr)/r]u = e u,  E(μ) = 3ω/2 + e(μ).

At μ = 0 the interaction vanishes, the second bracket is an oscillator of mass 1/2 and frequency ω, and E(0) = 3ω = 3/2.

For μ = ∞ write ψ_∞ = c f g with f = 1 + r/2 and g = e^(−r²/8), and use ∇²(fg) = g∇²f + 2f′g′ + f∇²g with ∇² = d²/dr² + (2/r)d/dr. The pieces are ∇²f = 1/r, g′ = −(r/4)g, 2f′g′ = −(r/4)g, and ∇²g = (r²/16 − 1/4 − 1/2)g. The r²/16 cancels against ω²r²/4, which leaves

(−∇² + r²/16 + 1/r)fg = g[−1/r + r/4 + (3/4)(1 + r/2) + 1/r + 1/2] = g[5/4 + 5r/8] = (5/4)fg.

The function has no node, so it is the ground state, with e = 5/4 and E = 3/4 + 5/4 = 2.

For the norm, apply −d/da to ∫₀^∞e^(−ar²)dr = ½√(π/a) and ∫₀^∞r e^(−ar²)dr = 1/(2a). The moments of r², r³ and r⁴ are √π/(4a^(3/2)), 1/(2a²) and 3√π/(8a^(5/2)), which at a = 1/4 equal 2√π, 8 and 12√π. With f² = 1 + r + r²/4,

1/c² = 4π(2√π + 8 + 3√π),  c² = 1/[4π(8 + 5√π)] = 0.00471926 bohr⁻³.

The number c² = ψ_∞(0)² measures the on-top pair density. With the pair density normalised to N(N − 1) = 2, its value at r₁ = r₂ integrated over R is 2c² = 0.00943852 bohr⁻³, because the centre-of-mass factor is normalised.

**(b)** The Hellmann–Feynman theorem gives E′ = ⟨∂H/∂μ⟩_μ. Since the trap is fixed, the interaction alone contributes, and ∂[erf(μr)/r]/∂μ = (2/√π)e^(−μ²r²). Therefore

E′(μ) = (2/√π) 4π∫₀^∞ r²ψ_μ² e^(−μ²r²)dr,  E − E(μ) = ∫_μ^∞ E′(t)dt.

The integrand is positive, so E(μ) rises monotonically to E, and E′(0) = 2/√π by normalisation. If the one-body potential were made to depend on μ, E′ would contain a further term, and the coefficients below would have to be derived again.

Suppose E − E(μ) = a μ⁻² with unknown a. Then E′ = 2a μ⁻³, so (μ/2)E′ = a μ⁻² and Ẽ = E. The derivative, available from the model wave function, replaces the unknown constant. For a term a_k μ^(−k) in E − E(μ), the derivative contributes k a_k μ^(−k−1) to E′, and

Δ = (μ/2)E′ − [E − E(μ)] receives (k/2 − 1) a_k μ^(−k).

The term k = 2 is removed. A term with k > 2 is overcorrected and enters Δ with the sign of a_k.

**(c)** The method is matched asymptotic expansion, a formal procedure whose results are checked numerically below. In the inner region set y = μr, so that ∇_r² = μ²∇_y², and divide the relative equation by μ²:

∇_y²ψ = [erf(y)/(μy) − e/μ² + ω²y²/(4μ⁴)]ψ.

Expand ψ = c₀[1 + φ(y)/μ + φ₂(y)/μ² + …]. At order μ⁰, ∇_y²ψ = 0, whose regular s-wave solution is the constant c₀. At order μ⁻¹, ∇_y²φ = erf(y)/y, that is

(yφ)″ = erf y.

One integration by parts gives ∫₀^y erf t dt = y erf y + (e^(−y²) − 1)/√π. To integrate again, use ∫₀^y t²e^(−t²)dt = −(y/2)e^(−y²) + (√π/4)erf y, so that

∫₀^y t erf t dt = (y²/2)erf y − (1/√π)∫₀^y t²e^(−t²)dt = (y²/2 − 1/4)erf y + y e^(−y²)/(2√π).

Adding ∫₀^y(e^(−t²) − 1)dt/√π = ½erf y − y/√π and the homogeneous solution βy (regularity of φ requires yφ = 0 at y = 0, which excludes a constant),

yφ = (y²/2 + 1/4)erf y + y e^(−y²)/(2√π) + (β − 1/√π)y.

For y ≫ 1, φ → y/2 + (β − 1/√π) + 1/(4y) up to Gaussian terms.

The constants c₀ and β come from the outer region r ≫ 1/μ, where erfc(μr) = 1 − erf(μr) is exponentially small and the Coulomb equation holds. Let h = −∇² + ω²r²/4 + 1/r, and suppose the outer function had a correction χ/μ, with (h − 5/4)χ = e₁ψ_∞ for r > 0. A singularity 1/r in χ would appear in the inner variable as (1/μ)(μ/y) = 1/y at order μ⁰, where the inner solution is a pure constant, so χ is regular. Projection on ψ_∞ then gives e₁ = 0 and χ ∝ ψ_∞. Normalisation removes this multiple, because the inner region has volume of order μ⁻³ and cannot compensate a change of order μ⁻¹. The outer function at small r is thus c(1 + r/2) = c(1 + y/(2μ)) with no constant at order 1/μ. Matching gives c₀ = c and β = 1/√π:

ψ_μ(r) = c[1 + φ(μr)/μ + …],  φ(y) = (y/2 + 1/(4y))erf y + e^(−y²)/(2√π).

The term y/2 reproduces the Coulomb cusp outside the smoothed region. At y → 0, erf y → 2y/√π gives φ(0) = 1/(2√π) + 1/(2√π) = 1/√π. The model wave function is larger at coalescence than ψ_∞, by the relative amount 1/(√π μ), in keeping with a repulsion that is finite there. The program finds μ[ψ_μ(0)/c − 1] = 0.5622 bohr⁻¹ at μ = 640 bohr⁻¹, against 1/√π = 0.5642.

**(d)** The Gaussian in E′ confines r to the inner region. With r = y/μ and (2/√π)4π = 8√π,

E′ = 8√π c² μ⁻³ ∫₀^∞ y²e^(−y²)[1 + 2φ/μ + …]dy.

The first integral is √π/4. For I = ∫₀^∞y²e^(−y²)φ dy, let J = ∫₀^∞e^(−2y²)dy = ½√(π/2); the moment formulas of (a) with a = 2 give ∫₀^∞y²e^(−2y²)dy = J/4. Integration by parts uses the antiderivatives −½e^(−y²) of y e^(−y²) and −½(y² + 1)e^(−y²) of y³e^(−y²), and the boundary terms vanish because erf 0 = 0:

∫y e^(−y²)erf y dy = J/√π,  ∫y³e^(−y²)erf y dy = (J/4 + J)/√π = 5J/(4√π).

The three terms of φ then give

I = (J/√π)(5/8 + 1/4 + 1/8) = J/√π = 1/(2√2).

The prefactors are 8√π·√π/4 = 2π and 8√π·2/(2√2) = 4√(2π), so

E′ = c²[2π μ⁻³ + 4√(2π) μ⁻⁴ + …].

Integrating from μ to ∞ divides the two terms by 2 and 3:

E − E(μ) = a₂μ⁻² + a₃μ⁻³ + …,  a₂ = πc² = 0.0148260,  a₃ = (4√(2π)/3)c² = 0.0157726,

in hartree bohr⁻² and hartree bohr⁻³. The rule of (b) with k = 3 gives

Δ = d₃μ⁻³ + …,  d₃ = a₃/2 = (2√(2π)/3)c² = 0.0078863 hartree bohr⁻³.

At large μ the extrapolated energy lies above E while E(μ) lies below it, and the ratio of the magnitudes of the two errors falls as d₃/(a₂μ).

First-order theory treats erfc(μr)/r as the perturbation and evaluates it with ψ_∞² = c²(1 + r + …). By parts, ∫₀^∞y erfc y dy = (1/√π)∫y²e^(−y²)dy = 1/4 and ∫₀^∞y²erfc y dy = (2/(3√π))∫y³e^(−y²)dy = 1/(3√π). This yields 4πc²[1/(4μ²) + 1/(3√π μ³)] = c²[π μ⁻² + (4√π/3)μ⁻³]. The μ⁻² coefficient agrees. The μ⁻³ coefficient, 0.0111529, is smaller than a₃ by the factor √2, because ψ_μ differs from ψ_∞ in the inner region at relative order 1/μ. The numerical value of μ[μ²(E − E(μ)) − a₂] at μ = 80 bohr⁻¹ is 0.015652, which lies 0.8% below a₃ and well away from the first-order value.

The factor μ/2 rests on c ≠ 0. For a state whose relative function vanishes linearly at coalescence, as the triplet p wave does, ψ² ∝ r² puts two more powers of r into E′, so E′ ∝ μ⁻⁵ and E − E(μ) = a₄μ⁻⁴ at leading order. The rule with k = 4 gives Δ = +a₄μ⁻⁴, an error of the same size as the uncorrected one with the opposite sign; the appropriate factor would be μ/4. The extrapolation also has no basis when 1/μ is comparable with the size of ψ, since the inner and outer regions are then not distinct.

**(e)** The tail 1/(4y) of φ equals 1/(4μr), so the outer function has a correction ψ₁/μ² with ψ₁ → c/(4r) at small r. It obeys (h − 5/4)ψ₁ = −a₂ψ_∞ for r > 0. Write ψ₁ = c/(4r) + s. Since ∇²(1/r) = 0 for r > 0, the most singular terms give ∇²s = c/(4r²), which comes from the Coulomb potential acting on c/(4r). Because ∇² ln r = (r ln r)″/r = 1/r²,

ψ₁ = (c/4)(1/r + ln r + K) + o(1),

with K fixed by the global solution and independent of μ.

In the inner region the second order reads ∇_y²φ₂ = erf(y)φ/y − 5/4. At large y the source tends to 1/2 − 5/4 + 1/(4y²), and ∇²y² = 6, so a particular solution free of μ grows as −y²/8 + ¼ ln y + const. The first term matches the −r²/8 in the expansion of ψ_∞. The regular homogeneous solution is a constant, fixed by matching. Since ln r = ln y − ln μ, this constant contains −¼ ln μ. Then ψ²/c² contains −(ln μ)/(2μ²), uniform in y, and it multiplies the leading term 2πc²μ⁻³ of E′. Collecting the μ-independent parts in a number A,

E′ contains c²(A − π ln μ)μ⁻⁵.

With ∫_μ^∞t⁻⁵dt = 1/(4μ⁴) and, by parts, ∫_μ^∞t⁻⁵ ln t dt = (ln μ)/(4μ⁴) + 1/(16μ⁴), the contribution to Δ = (μ/2)E′ − ∫_μ^∞E′ is

c²μ⁻⁴[A/2 − (π/2)ln μ − A/4 + (π/4)ln μ + π/16] = c²μ⁻⁴[A/4 + π/16 − (π/4)ln μ].

The remainders in (d) are therefore of order μ⁻⁴ ln μ, and the expansion is not a pure power series. The constant A needs K and is taken from the numerical solution. The program subtracts the two known terms from E′/c² at four large values of μ and solves for a constant, a logarithm and their 1/μ corrections, with the coefficient of the logarithm left free. It obtains −3.140 for that coefficient, against −π, and A ≈ 6.7. At μ = 40 bohr⁻¹ the bracket is 1.68 + 0.196 − 2.897 = −1.02, and

Δ ≈ 0.0078863/40³ − 1.02 × 0.00471926/40⁴ = 1.2322×10⁻⁷ − 0.0188×10⁻⁷ = 1.2134×10⁻⁷ hartree.

The directly computed value is 1.2092×10⁻⁷ hartree, about 0.3% below this two-term result.

**(f)** Differentiating the definition, and using d(μ³E′)/dμ = 3μ²E′ + μ³E″,

dΔ/dμ = (3/2)E′ + (μ/2)E″ = [1/(2μ²)] d(μ³E′)/dμ.

Δ rises where μ³E′ rises and falls where it falls. At μ = 0, μ³E′ vanishes, Δ(0) = 3/2 − 2 = −1/2, and the slope is (3/2)E′(0) = 3/√π. At large μ, μ³E′ = c²[2π + 4√(2π)/μ + …] approaches 2πc² from above. A continuous function that starts at zero and ends by descending to a positive limit has at least one maximum. Correspondingly Δ, negative at μ = 0 and positive and decaying at large μ, has at least one zero and a positive maximum, located at a maximum of μ³E′. If μ³E′ has a single maximum, Δ rises monotonically through one zero to one hump and then falls monotonically to 0⁺. That there is a single maximum is not proved here; the program asserts one sign change and one extremum of Δ on its grid for 0 ≤ μ ≤ 6 bohr⁻¹.

Near the zero, |Δ| ≤ ε holds over some interval whatever the quality of the μ⁻² law. That zero is forced by continuity, and locating it requires knowledge of E. The useful definition is

μ* = the smallest value such that |Δ(μ)| ≤ ε for every μ ≥ μ*.

With a single hump, μ* is the first entry into the window if the hump is lower than ε, and the descending crossing Δ = +ε otherwise.

**(g)** The radial equation was solved by diagonalisation in a sine discrete-variable representation (240 points in a box of 13 bohr) and independently by two-sided shooting. The threshold is ε = 1.59360 mhartree. Selected results follow, with μ in bohr⁻¹, E(μ) in hartree, E′ in hartree bohr and the errors in mhartree.

| μ | E(μ) | E′ | E(μ) − 2 | Δ |
|---|---|---|---|---|
| 0.50 | 1.8915458 | 0.3528293 | −108.45 | −20.25 |
| 0.75 | 1.9490253 | 0.1404605 | −50.97 | +1.70 |
| 1.00 | 1.9726531 | 0.0613208 | −27.35 | +3.31 |
| 1.50 | 1.9892076 | 0.0166734 | −10.79 | +1.71 |
| 2.00 | 1.9944508 | 0.0063850 | −5.55 | +0.84 |
| 4.00 | 1.9988355 | 0.0006405 | −1.16 | +0.12 |

At μ = 0.75, Ẽ = 1.9490253 + 0.375 × 0.1404605 = 1.9490253 + 0.0526727 = 2.0016980 hartree. At μ = 1, Ẽ = 1.9726531 + 0.0306604 = 2.0033135 hartree. The error grows between these two points although the model comes closer to the Coulomb system.

The zero of Δ lies at μ = 0.695 bohr⁻¹. The hump lies at μ = 0.945 bohr⁻¹, and a separate search for the maximum of μ³E′ returns the same position, as (f) requires. There μ³E′ = 0.0614, about twice its limit 2πc² = 0.0297 hartree bohr⁻². The height of the hump is 3.37 mhartree = 2.11 kcal/mol, which exceeds ε, so the window is crossed three times. Δ enters from below at μ = 0.6615, leaves through +ε at μ = 0.7456, and returns at μ = 1.5476 bohr⁻¹. The first interval has a width of 0.084 bohr⁻¹ and surrounds the zero. By the definition in (f),

μ* = 1.55 bohr⁻¹,  1/μ* = 0.646 bohr.

At μ*, Ẽ = 1.9899621 + 0.0116315 = 2.0015936 hartree, which is E + ε. The uncorrected model is in error there by −10.04 mhartree = −6.3 kcal/mol, so the extrapolation reduces the magnitude of the error by a factor of 6.3. That |Δ| stays below ε beyond μ* is asserted at the grid points up to μ = 6 and, with decreasing positive values, at μ = 6, 10, 20, 40 and 80 bohr⁻¹. Beyond that the claim rests on the asymptotic law, whose coefficient is approached slowly: μ³Δ = 0.007626, 0.007684, 0.007739 and 0.007786 at μ = 10, 20, 40 and 80, against d₃ = 0.0078863.

Without extrapolation the error is monotonic by (b), so it crosses the threshold once, at μ = 3.47 bohr⁻¹. The ratio 3.4708/1.5476 = 2.24 is the factor by which the extrapolation lengthens the range 1/μ over which the interaction may be smoothed, for this system and this threshold.

The leading term of (d) gives the estimate

μ_as = (d₃/ε)^(1/3) = (0.0078863/0.0015936)^(1/3) = 4.949^(1/3) = 1.704 bohr⁻¹,

which is 10% above μ*. The true error at μ_as is 1.263 mhartree, 21% below ε. The μ⁻⁴ term does not account for this gap. At μ_as its bracket is 1.68 + 0.196 − (π/4)(0.533) = +1.46, which would add 1.46 × 0.00471926/8.43 ≈ 0.8 mhartree and move the prediction away from the true value. Terms beyond μ⁻⁴ must therefore be negative in sum and larger than the μ⁻⁴ term there, so the truncated expansion is not quantitative near μ*. The expansion fixes the sign and the decay of Δ at large μ, and the value μ* = 1.55 bohr⁻¹ comes from the numerical solution.

The numerical check printed below also tests the six-dimensional eigenfunction, c², the equation and profile of φ, the Hellmann–Feynman derivative and the identity of (f) against finite differences, and the agreement of the two solvers, including at μ*.

Computed values

The program is published apart. Its output:

```
omega = 0.5 hartree; DVR box = 13.0 bohr, points = 240
1 kcal/mol = 1.59360 mhartree
E exact = 2.0000000000, shooting = 2.0000000000 hartree
E(0) = 1.50000000 hartree; E'(0) = 1.128379 hartree bohr
c2 = 0.00471926, shooting = 0.00471926, 2 c2 = 0.00943852 bohr^-3
int y^2 exp(-y^2) phi dy = 0.35355339 (dimensionless)
mu (psi_mu(0)/c - 1) at mu=640: 0.5622; 1/sqrt(pi) = 0.5642 bohr^-1
a2 = pi c2 = 0.0148260 hartree bohr^-2
a3 = 0.0157726, numerical at mu=80: 0.015652 hartree bohr^-3
first-order mu^-3 coefficient = 0.0111529 hartree bohr^-3
Delta mu^-3 coefficient = 0.0078863 hartree bohr^-3
  mu^3 Delta at mu=10: 0.007626 hartree bohr^-3
  mu^3 Delta at mu=20: 0.007684 hartree bohr^-3
  mu^3 Delta at mu=40: 0.007739 hartree bohr^-3
  mu^3 Delta at mu=80: 0.007786 hartree bohr^-3
fit of mu^-5 term of E'/c2 (a.u.): A = 6.72, log coefficient = -3.140
Delta(40) = 1.2092e-07, two-term formula = 1.2134e-07 hartree
mu/bohr^-1  E/hartree  E'/(hartree bohr)  (E-2)/mhartree  Delta/mhartree
 0.25  1.7518742  0.7988390  -248.1258  -148.2709
 0.50  1.8915458  0.3528293  -108.4542   -20.2468
 0.75  1.9490253  0.1404605   -50.9747     1.6980
 1.00  1.9726531  0.0613208   -27.3469     3.3135
 1.25  1.9835483  0.0303109   -16.4517     2.4926
 1.50  1.9892076  0.0166734   -10.7924     1.7127
 2.00  1.9944508  0.0063850    -5.5492     0.8358
 2.50  1.9966691  0.0030272    -3.3309     0.4532
 3.00  1.9977933  0.0016508    -2.2067     0.2695
 4.00  1.9988355  0.0006405    -1.1645     0.1165
 6.00  1.9995172  0.0001726    -0.4828     0.0350
zero of Delta: mu = 0.6954 bohr^-1
hump of Delta: mu = 0.945; maximum of mu^3 E': mu = 0.945 bohr^-1
hump height = 3.3701 mhartree = 2.1148 kcal/mol
max mu^3 E' = 0.061430; 2 pi c2 = 0.029652 hartree bohr^-2
Delta = -1 kcal/mol at mu = 0.6615 bohr^-1
Delta = +1 kcal/mol at mu = 0.7456 bohr^-1
Delta = +1 kcal/mol at mu = 1.5476 bohr^-1
mu_star = 1.5476 bohr^-1; 1/mu_star = 0.6461 bohr
  E = 1.9899621, (mu/2)E' = 0.0116315, sum = 2.0015936 hartree
  raw error = -10.0379 mhartree = -6.299 kcal/mol
no extrapolation: mu = 3.4708 bohr^-1; ratio to mu_star = 2.243
asymptotic estimate mu_as = 1.7041 bohr^-1
  true Delta(mu_as) = 1.2632 mhartree
checks complete
```
